# Is the first Born approximation valid for 10 to 100 keV electrons on gold and on carbon?

## Question

I want to treat the elastic scattering of electrons from a single gold atom ($Z=79$) and from a single carbon atom ($Z=6$) at kinetic energies $E$ of 10, 30 and 100 keV. My model atom is fixed at the origin and gives the electron the screened Coulomb (Yukawa) potential energy

$$V(r)=-\frac{Ze^2}{4\pi\varepsilon_0}\,\frac{e^{-\mu r}}{r},\qquad \frac1\mu=b=0.9\,a_0Z^{-1/3}.$$

The exponential form and the coefficient 0.9 in the screening length $b$ are assumed. The constants are $m_ec^2=511.0$ keV, $\hbar c=1.973$ keV Å, the Bohr radius $a_0=0.5292$ Å, and $\alpha=e^2/(4\pi\varepsilon_0\hbar c)=1/137.04$. I take "much less than 1" to mean "below 0.1".

1. What condition says that the incident wave is little distorted at the centre of the potential?
2. What does it become at low and at high energy, for a square well and for the Yukawa potential?
3. Do gold and carbon meet it at my energies? If not, does a higher energy help?
4. How does this distortion compare with the second Born correction to the forward scattering amplitude?

## Answer

In this model the distortion at the nucleus falls from 8.44 at 10 keV to 4.15 at 100 keV for gold, and from 0.816 to 0.379 for carbon, so neither atom meets your tolerance there. The relative correction to the forward amplitude is smaller: for carbon it is within the tolerance above 12.7 keV, while for gold it exceeds the tolerance at every energy from 10 keV upward. Here is the derivation.

### Wave equation and conventions

Let the electron have speed $v$ and wave number $k$, with relativistic kinematics:

$$\gamma=1+\frac{E}{m_ec^2},\qquad m=\gamma m_e,\qquad \hbar k=mv=\frac{\sqrt{E(E+2m_ec^2)}}{c}.$$

For a spinless particle of total energy $mc^2$, the stationary Klein–Gordon equation reads

$$(\nabla^2+k^2)\psi=\frac{2mc^2V-V^2}{(\hbar c)^2}\,\psi .$$

I define the model by leaving out spin and keeping the term linear in $V$:

$$(\nabla^2+k^2)\psi=U\psi,\qquad U(r)=\frac{2mV(r)}{\hbar^2}. \tag{1}$$

This is the Schrödinger equation with the mass $m=\gamma m_e$. All numbers below are results of equation (1) with your assumed potential.

The time factor is $e^{-i\omega t}$, so $e^{ikr}/r$ is an outgoing wave. The incident wave is $\psi_0=e^{ikz}$, of modulus 1. For the general argument, let $V$ be real and central, with $\int_0^\infty r|V|\,dr$ and $\int_0^\infty r^2|V|\,dr$ finite.

### 1. The criterion

The outgoing Green function of $\nabla^2+k^2$ turns (1) into the Lippmann–Schwinger equation,

$$\psi(\mathbf r)=e^{ikz}-\frac1{4\pi}\int\frac{e^{ik|\mathbf r-\mathbf r'|}}{|\mathbf r-\mathbf r'|}\,U(r')\,\psi(\mathbf r')\,d^3r'. \tag{2}$$

At large $r$ the second term becomes $f\,e^{ikr}/r$. With $\mathbf k'$ the wave vector of length $k$ pointing to the detector, the scattering amplitude is

$$f=-\frac1{4\pi}\int e^{-i\mathbf k'\cdot\mathbf r}\,U(r)\,\psi(\mathbf r)\,d^3r. \tag{3}$$

Iterating (2) gives the Born series $\psi=\psi_0+\psi_1+\dots$, where $\psi_n$ is of order $n$ in $U$. Inserting it in (3) gives $f=f_1+f_2+\dots$, where $f_n$ comes from $\psi_{n-1}$.

The first Born approximation keeps $f_1$: it replaces $\psi$ by $\psi_0$ inside the potential. To test this replacement we compare the first omitted term, $\psi_1$, with $|\psi_0|=1$. We take the origin as the test point, since the Yukawa potential is strongest there.

Put $\mathbf r=0$ and $\psi=\psi_0$ in the integral of (2), and drop the prime:

$$\psi_1(0)=-\frac1{4\pi}\int\frac{e^{ikr}}{r}\,U(r)\,e^{ikr\cos\theta}\,d^3r .$$

The angular integral of $e^{ikr\cos\theta}$ is $4\pi\sin(kr)/(kr)$. Since $e^{ikr}\sin kr=(e^{2ikr}-1)/(2i)$,

$$\psi_1(0)=-\frac1k\int_0^\infty U(r)\,e^{ikr}\sin kr\,dr=\frac{i}{2k}\int_0^\infty U(r)\left(e^{2ikr}-1\right)dr. \tag{4}$$

Call the modulus of this quantity the distortion $D$. The criterion is

$$\boxed{D=\frac{m}{\hbar^2k}\left|\int_0^\infty V(r)\left(e^{2ikr}-1\right)dr\right|\ll1.} \tag{5}$$

The prefactor equals $1/(\hbar v)$. Both $\hbar v$ and the integral have the unit energy × length, so $D$ is a pure number. Condition (5) tests one term of the series at one point, and part 4 compares it with a correction to $f$ itself.

### 2. Two potentials and their limits

**Square well.** Let $V=V_0$ for $r<a$ and $V=0$ outside. Equation (4) gives

$$\psi_1(0)=\frac{iV_0}{\hbar v}\left[\frac{e^{2ika}-1}{2ik}-a\right].$$

For $ka\ll1$, expanding the exponential turns the bracket into $ika^2$ at leading order. For $ka\gg1$, the first term in the bracket has modulus at most $1/k$, so the bracket tends to $-a$. The two conditions are

$$\frac{m|V_0|a^2}{\hbar^2}\ll1\quad(ka\ll1),\qquad\qquad \frac{|V_0|\,a}{\hbar v}\ll1\quad(ka\gg1).$$

In the second limit $\psi_1(0)=-iV_0a/(\hbar v)$ is imaginary. It is the phase that the potential adds during the time $a/v$ in which the electron travels from the edge to the centre.

**Yukawa potential.** Write $U=U_0e^{-\mu r}/r$ and introduce two pure numbers,

$$\eta=\frac{Ze^2}{4\pi\varepsilon_0\hbar v}=\frac{Z\alpha c}{v},\qquad x=\frac{2k}{\mu}=2kb .$$

For your attractive potential $U_0=-2k\eta$, which has the unit of inverse length. With $t=\mu r$, equation (4) becomes

$$\psi_1(0)=-i\eta\,J(x),\qquad J(x)=\int_0^\infty e^{-t}\,\frac{e^{ixt}-1}{t}\,dt .$$

Differentiation under the integral sign removes the factor $1/t$:

$$\frac{dJ}{dx}=i\int_0^\infty e^{-(1-ix)t}\,dt=\frac{i}{1-ix}.$$

Since $J(0)=0$, integration gives $J=-\ln(1-ix)=-\tfrac12\ln(1+x^2)+i\arctan x$, with the principal branch of the logarithm. Therefore

$$\psi_1(0)=\eta\left[\arctan x+\frac i2\ln(1+x^2)\right], \tag{6}$$

$$D=\eta\,g(x),\qquad g(x)=\sqrt{\arctan^2x+\tfrac14\ln^2(1+x^2)} . \tag{7}$$

For $x\to0$ the ratio $g/x$ tends to 1, and for $x\to\infty$ the ratio $g/\ln x$ tends to 1. With $\eta=|U_0|/(2k)$ the two conditions are

$$\frac{|U_0|}{\mu}\ll1\quad(2k\ll\mu),\qquad\qquad \frac{|U_0|}{2k}\ln\frac{2k}{\mu}\ll1\quad(2k\gg\mu). \tag{8}$$

The high-energy form drops $\arctan x$, which tends to $\pi/2$, against a logarithm. I keep both terms by using (7), and list the high-energy form beside it.

### 3. Numbers for gold and carbon

The assumed screening lengths are $b=0.111$ Å for gold and $b=0.262$ Å for carbon. The Coulomb strengths $Ze^2/(4\pi\varepsilon_0)=Z\alpha\hbar c$ are 1.14 keV Å and 0.0864 keV Å.

Take gold at 100 keV as the worked case. Here $\gamma=1.196$ and $\hbar ck=335.0$ keV, so

$$k=\frac{335.0\ \text{keV}}{1.973\ \text{keV Å}}=169.7\ \text{Å}^{-1},\qquad \frac vc=\frac{\hbar ck}{mc^2}=\frac{335.0\ \text{keV}}{611.0\ \text{keV}}=0.548.$$

Then $\hbar v=1.082$ keV Å, and the two parameters are

$$\eta=\frac{1.138\ \text{keV Å}}{1.082\ \text{keV Å}}=1.052,\qquad x=2\,(169.7\ \text{Å}^{-1})(0.111\ \text{Å})=37.7.$$

Equation (7) gives

$$D=1.052\times\sqrt{(1.544)^2+(3.630)^2}=4.15.$$

The kinematic quantities are the same for both atoms:

| $E$ (keV) | $\gamma$ | $v/c$ | $k$ (Å⁻¹) |
|---|---|---|---|
| 10 | 1.020 | 0.195 | 51.48 |
| 30 | 1.059 | 0.328 | 90.03 |
| 100 | 1.196 | 0.548 | 169.7 |

Repeating the steps for all six cases gives:

| Atom | $E$ (keV) | $\eta$ | $x$ | $\operatorname{Re}\psi_1(0)$ | $\operatorname{Im}\psi_1(0)$ | $D$ | $\eta\ln x$ |
|---|---|---|---|---|---|---|---|
| Au | 10 | 2.96 | 11.4 | 4.39 | 7.21 | **8.44** | 7.20 |
| Au | 30 | 1.76 | 20.0 | 2.67 | 5.26 | **5.90** | 5.26 |
| Au | 100 | 1.05 | 37.7 | 1.62 | 3.82 | **4.15** | 3.82 |
| C | 10 | 0.225 | 27.0 | 0.344 | 0.740 | **0.816** | 0.740 |
| C | 30 | 0.133 | 47.2 | 0.207 | 0.514 | **0.554** | 0.514 |
| C | 100 | 0.0799 | 89.0 | 0.125 | 0.358 | **0.379** | 0.358 |

Every row has $x>10$, so the high-energy form in (8) is the relevant limit. It lies below $D$, by 15 % for gold at 10 keV and by 5.5 % for carbon at 100 keV.

For gold, $D>1$ in all three rows: the first correction at the nucleus is larger than the incident wave. For carbon it is smaller than the incident wave but above your tolerance.

The ratio $D_{\rm Au}/D_{\rm C}$ is 10.3 at 10 keV and 10.9 at 100 keV. This is less than the ratio of nuclear charges, 13.2, because the shorter screening length of gold gives it a smaller $x$ and hence a smaller $g$.

To interpret the real and imaginary parts, write

$$\psi(0)=\left[1+\operatorname{Re}\psi_1(0)\right]e^{\,i\operatorname{Im}\psi_1(0)}+O(\eta^2).$$

At first order the real part changes the modulus of the wave and the imaginary part changes its phase. The real part is positive, so the attraction raises the modulus at the nucleus. The imaginary part is the larger of the two in every row.

**Does a higher energy help?** Since $v<c$, we have $\eta>Z\alpha$ at every energy. Also, $x$ grows with $E$, and $g$ grows with $x$ because both terms under its square root do. Let $x_*$ be the value of $x$ at 10 keV. For this and all higher energies,

$$D>Z\alpha\,g(x_*).$$

The bound is 1.65 for gold and 0.159 for carbon. Both exceed 0.1, so raising the energy brings neither model atom within your tolerance at the origin.

### 4. Comparison with the forward amplitude

Set $\mathbf k'=\mathbf k$ in (3), where $\mathbf k$ is the incident wave vector. The ratio of the second Born term to the first is then

$$\rho=\frac{f_2}{f_1}\bigg|_{\rm forward}=\frac{\int U(r)\,\left[\psi_1(\mathbf r)/\psi_0(\mathbf r)\right]d^3r}{\int U(r)\,d^3r}.$$

So $\rho$ is the relative distortion averaged over the atom with weight $U$. For the Yukawa potential the radial weight is proportional to $re^{-\mu r}$, which vanishes at the origin and peaks at $r=b$.

The Fourier transform of $U$ is $4\pi U_0/(q^2+\mu^2)$. With $q=|\mathbf k'-\mathbf k|$, equation (3) gives

$$f_1=-\frac{U_0}{q^2+\mu^2},$$

which is $-U_0/\mu^2$ in the forward direction.

For $f_2$, insert $\psi_1$ from (2) into (3) and change to the separation $\mathbf s=\mathbf r-\mathbf r'$. In the forward direction,

$$f_2=\frac1{(4\pi)^2}\int\frac{e^{iks}}{s}\,e^{-i\mathbf k\cdot\mathbf s}\,A(s)\,d^3s,\qquad A(s)=\int U(r)\,U(|\mathbf r-\mathbf s|)\,d^3r .$$

By the convolution theorem, $A$ has the transform $(4\pi U_0)^2/(q^2+\mu^2)^2$. The transform of $e^{-\mu s}$ is $8\pi\mu/(q^2+\mu^2)^2$, so $A(s)=2\pi U_0^2e^{-\mu s}/\mu$. The angular integral is the one that led to (4), and it leaves

$$f_2=\frac{U_0^2}{2\mu}\int_0^\infty e^{-\mu s}\,\frac{e^{2iks}-1}{2ik}\,ds=\frac{U_0^2}{2\mu^2(\mu-2ik)} .$$

As a check, the optical theorem at second order requires $\operatorname{Im}f_2=(k/4\pi)\int|f_1|^2d\Omega$ for the forward $f_2$. Both sides equal $kU_0^2/[\mu^2(\mu^2+4k^2)]$.

Dividing by the forward $f_1$ and using $-U_0/\mu=\eta x$ gives

$$\rho=\frac{\eta x}{2(1-ix)},\qquad |\rho|=\frac\eta2\,\frac{x}{\sqrt{1+x^2}}<\frac\eta2 . \tag{9}$$

The logarithm of (7) is absent from this average. The values of $|\rho|$ are:

| $E$ (keV) | Au | C |
|---|---|---|
| 10 | 1.47 | 0.112 |
| 30 | 0.877 | 0.0667 |
| 100 | 0.526 | 0.0399 |

Equations (7) and (9) give $D/|\rho|>2g(x)$, which exceeds 5 in all six cases. Small distortion at the origin is therefore the stricter of the two requirements here.

By (9), $|\rho|$ is below 0.1 whenever $\eta\le0.200$. For carbon this means

$$\frac vc\ge\frac{Z\alpha}{0.200}=0.219,\qquad E\ge m_ec^2\left[\frac{1}{\sqrt{1-(0.219)^2}}-1\right]=12.7\ \text{keV}.$$

For gold, $\eta>Z\alpha$ and the growth of $x/\sqrt{1+x^2}$ with energy give $|\rho|>0.287$ at every energy from 10 keV upward.

### Result

Within equation (1) and the assumed screening, **gold fails both tests** at every energy from 10 keV upward. Even at 100 keV its distortion at the nucleus is 4.15, and its second Born term in the forward direction is 53 % of the first.

**Carbon fails the test at the origin**, with $D$ between 0.379 and 0.816 at the three energies, the larger part being a phase. **It passes the forward-amplitude test above 12.7 keV**, and at 100 keV its second Born term in the forward direction is 4.0 % of the first.